# Why emitter band-gap narrowing lowers bipolar-transistor current gain: verification in Python

```python
# RESULT UNDER TEST: narrowing the emitter gap of an npn transistor by Delta
# multiplies hole injection into the emitter by exp(Delta/theta), theta = kB*T,
# and divides the injection-limited current gain by the same factor.
# Energies are in eV, lengths in angstrom (A), densities in A^-3.
# Electron and hole bands are parabolic with unit density-of-states mass.
# Fluxes are divided by the diffusion coefficient of their own carrier.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import expit

kB = const.k / const.e
hartree = const.physical_constants["Hartree energy in eV"][0]
bohr = const.physical_constants["Bohr radius"][0] * 1e10
coulomb = const.e / const.epsilon_0 * 1e10  # e^2/epsilon_0 in eV A

temperature = 300.0
theta = kB * temperature
gap = 1.0
narrowing = 0.1
voltage = 0.6
donors_E = 1e-4
acceptors_B = 1e-6
width_E = 2000.0
width_B = 1000.0
diffusion_ratio = 5.0
kappa = 10.0
other_gain = 1000.0
base_narrowing = 0.04

# Trapezoid nodes in t = sqrt(energy/theta); the integrand is even and smooth.
t_step = 0.125
t_squared = (np.arange(65) * t_step) ** 2


def band_constant(th):
    return 2 * (th / hartree / (2 * np.pi)) ** 1.5 / bohr ** 3


def fermi_half(eta):
    """Normalized Fermi integral of order one half and its derivative."""
    eta = np.atleast_1d(eta)
    occupation = expit(eta[:, None] - t_squared)
    factor = 4 / np.sqrt(np.pi) * t_step
    value = factor * (occupation @ t_squared)
    slope = factor * ((occupation * (1 - occupation)) @ t_squared)
    return value, slope


def neutral_region(net_donors, local_gap, th):
    """Return E_c - E_F, electron density and hole density."""
    scale = band_constant(th)

    def densities(edge):
        n = scale * fermi_half(-edge / th)[0][0]
        p = scale * fermi_half((edge - local_gap) / th)[0][0]
        return n, p

    def charge_error(edge):
        n, p = densities(edge)
        return n - p - net_donors

    edge = brentq(charge_error, -0.5, local_gap + 0.5, xtol=1e-14)
    n, p = densities(edge)
    return edge, n, p


def emitter_flux(length, drift, diffusion_length=np.inf, cells=2000):
    """Finite-difference hole flux for unit excess density at the junction.
    drift is the derivative of E_v/theta; the contact excess is zero."""
    h = length / cells
    loss = 1 / diffusion_length ** 2
    lower = 1 / h ** 2 + drift / (2 * h)
    upper = 1 / h ** 2 - drift / (2 * h)
    matrix = np.zeros((3, cells - 1))
    matrix[0, 1:] = upper
    matrix[1] = -2 / h ** 2 - loss
    matrix[2, :-1] = lower
    source = np.zeros(cells - 1)
    source[0] = -lower
    excess = solve_banded((1, 1), matrix, source)
    midpoint_flux = -(excess[0] - 1) / h + drift * (excess[0] + 1) / 2
    return midpoint_flux + h * loss * (3 + excess[0]) / 8


def junction(shift_c, shift_v):
    """Poisson solution and diffusion fluxes; E_c falls and E_v rises
    by the given shifts in the emitter. Also return the base-side strip's
    hole resistance as an equivalent length of neutral emitter."""
    h = 1.0
    x = np.arange(-width_E + h / 2, width_B, h)
    emitter = x < 0
    doping = np.where(emitter, donors_E, -acceptors_B)
    edge_E = neutral_region(donors_E, gap - shift_c - shift_v, theta)[0]
    edge_B = neutral_region(-acceptors_B, gap, theta)[0]
    phi_E = -shift_c - voltage - edge_E
    phi_B = -edge_B
    phi = np.where(emitter, phi_E, phi_B)
    offset_c = np.where(emitter, -shift_c, 0.0)
    offset_v = np.where(emitter, -gap + shift_v, -gap)
    scale = band_constant(theta)
    strength = coulomb / kappa
    for _ in range(500):
        n, dn = fermi_half((voltage - offset_c + phi) / theta)
        p, dp = fermi_half((offset_v - phi) / theta)
        charge = scale * (p - n) + doping
        residual = (phi[2:] - 2 * phi[1:-1] + phi[:-2]) / h ** 2
        residual += strength * charge[1:-1]
        matrix = np.ones((3, len(x) - 2)) / h ** 2
        matrix[1] = -2 / h ** 2 - strength * scale * (dn + dp)[1:-1] / theta
        update = solve_banded((1, 1), matrix, -residual)
        phi[1:-1] += np.clip(update, -0.05, 0.05)
        if np.max(np.abs(update)) < 1e-9:
            break
    else:
        raise RuntimeError("Poisson iteration did not converge")
    Ec = offset_c - phi
    Ev = offset_v - phi
    electron = scale * np.expm1(voltage / theta)
    electron /= h * np.sum(np.exp(Ec / theta))
    hole = scale * (-np.expm1(-voltage / theta))
    hole /= h * np.sum(np.exp(-Ev / theta))
    strip = h * np.sum(np.exp(-(Ev[~emitter] - Ev[0]) / theta))
    return electron, hole, strip, phi_E - phi_B


# Carrier density directly from the density of states in atomic units.
edge_0, n_E, p_0 = neutral_region(donors_E, gap, theta)
eta = -edge_0 / theta
theta_au = theta / hartree
density_direct = quad(
    lambda y: np.sqrt(2 * y) / np.pi ** 2 * theta_au ** 1.5 * expit(eta - y),
    0, 60, epsabs=0, epsrel=1e-9, limit=200)[0] / bohr ** 3
assert abs(density_direct / donors_E - 1) < 1e-6

# Minority-density increase, including degenerate majority electrons.
edge_1, _, p_1 = neutral_region(donors_E, gap - narrowing, theta)
factor = np.exp(narrowing / theta)
assert abs(p_1 / p_0 / factor - 1) < 1e-6
assert abs(edge_1 - edge_0) < 1e-9

# Apparent narrowing from the pn product, compared with the Pauli correction.
intrinsic_squared = band_constant(theta) ** 2 * np.exp(-gap / theta)
apparent = theta * np.log(n_E * p_1 / intrinsic_squared)
pauli_shift = theta * np.log(fermi_half(eta)[0][0] * np.exp(-eta))
assert abs(apparent - narrowing - pauli_shift) < 1e-8
assert apparent < narrowing

# Base narrowing compensates emitter narrowing.
_, n_B, _ = neutral_region(-acceptors_B, gap, theta)
_, n_B_shifted, _ = neutral_region(-acceptors_B, gap - base_narrowing, theta)
net_loss = (p_1 / p_0) / (n_B_shifted / n_B)
assert abs(net_loss / np.exp((narrowing - base_narrowing) / theta) - 1) < 1e-6

# Emitter transport: no recombination, recombination, and a graded gap.
flux_plain = emitter_flux(width_E, 0.0)
assert abs(flux_plain * width_E - 1) < 1e-8
diffusion_length = 1000.0
flux_recombining = emitter_flux(width_E, 0.0, diffusion_length)
flux_coth = 1 / (diffusion_length * np.tanh(width_E / diffusion_length))
assert abs(flux_recombining / flux_coth - 1) < 1e-5
reduced_shift = narrowing / theta
graded_factor = emitter_flux(width_E, reduced_shift / width_E) / flux_plain
graded_formula = reduced_shift / (-np.expm1(-reduced_shift))
assert abs(graded_factor / graded_formula - 1) < 1e-5

# Simple gain with depletion widths neglected.
gain_0 = diffusion_ratio * width_E / width_B * n_B / p_0
gain_1 = diffusion_ratio * width_E / width_B * n_B / p_1
total_0 = 1 / (1 / gain_0 + 1 / other_gain)
total_1 = 1 / (1 / gain_1 + 1 / other_gain)
assert total_0 / total_1 < gain_0 / gain_1

# Full junction: the neutral-region law omits the finite junction strip and
# electron spill into the base, hence tolerances of several percent.
electron_0, hole_0, strip_0, step_0 = junction(0.0, 0.0)
effective_base = n_B * np.expm1(voltage / theta) / electron_0
depletion = np.sqrt(2 * kappa * (step_0 - theta) / (coulomb * acceptors_B))
assert abs(effective_base / (width_B - depletion) - 1) < 0.08
junction_gain_0 = diffusion_ratio * electron_0 / hole_0
cases = []
for name, dc, dv in (("E_c only", narrowing, 0.0),
                     ("equal split", narrowing / 2, narrowing / 2),
                     ("E_v only", 0.0, narrowing)):
    electron, hole, strip, step = junction(dc, dv)
    hole_ratio = hole / hole_0
    electron_ratio = electron / electron_0
    assert abs(hole_ratio / factor - 1) < 0.12
    assert abs(electron_ratio - 1) < 0.06
    cases.append((name, hole_ratio, electron_ratio, strip, step))

temperature_factors = []
for T in (250.0, 300.0, 400.0):
    th = kB * T
    before = neutral_region(donors_E, gap, th)[2]
    after = neutral_region(donors_E, gap - narrowing, th)[2]
    assert abs(after / before / np.exp(narrowing / th) - 1) < 1e-6
    temperature_factors.append((T, after / before))

print(f"Temperature: {temperature:.0f} K")
print(f"Thermal energy theta: {theta:.6f} eV")
print(f"Unnarrowed gap: {gap:.3f} eV")
print(f"Emitter narrowing: {narrowing:.3f} eV")
print(f"Junction voltage energy: {voltage:.3f} eV")
print(f"Emitter donors: {donors_E:.3e} A^-3")
print(f"Base acceptors: {acceptors_B:.3e} A^-3")
print(f"Emitter width: {width_E:.0f} A")
print(f"Base width: {width_B:.0f} A")
print(f"D_n/D_p: {diffusion_ratio:.1f}")
print(f"Dielectric constant: {kappa:.1f}")
print(f"Band constant N_c=N_v: {band_constant(theta):.5e} A^-3")
print(f"Emitter eta: {eta:.4f}")
print(f"Emitter E_F-E_c: {-edge_0:.5f} eV")
print(f"Equilibrium holes, no narrowing: {p_0:.5e} A^-3")
print(f"Equilibrium holes, narrowed: {p_1:.5e} A^-3")
print(f"Equilibrium base electrons: {n_B:.5e} A^-3")
print(f"Injected edge holes before: {p_0*np.exp(voltage/theta):.5e} A^-3")
print(f"Injected edge holes after: {p_1*np.exp(voltage/theta):.5e} A^-3")
print(f"Narrowing/theta: {reduced_shift:.5f}")
print(f"Injection factor from densities: {p_1/p_0:.4f}")
print(f"Injection factor from exponential: {factor:.4f}")
print(f"Remaining gain fraction: {gain_1/gain_0:.5f}")
print(f"Narrowing for tenfold loss: {theta*np.log(10):.5f} eV")
print(f"Pauli shift: {pauli_shift:.5f} eV")
print(f"Apparent narrowing: {apparent:.5f} eV")
print(f"Injection-limited gain before: {gain_0:.2f}")
print(f"Injection-limited gain after: {gain_1:.2f}")
print(f"Gain limit from other base current: {other_gain:.0f}")
print(f"Total gain before: {total_0:.2f}")
print(f"Total gain after: {total_1:.2f}")
print(f"Total gain loss factor: {total_0/total_1:.3f}")
print(f"Base narrowing example: {base_narrowing:.3f} eV")
print(f"Loss with both gaps narrowed: {net_loss:.4f}")
print(f"Linearly graded injection factor: {graded_factor:.4f}")
print(f"Test diffusion length: {diffusion_length:.0f} A")
print(f"Recombining/plain flux: {flux_recombining/flux_plain:.4f}")
print(f"Junction electrostatic step: {step_0:.5f} eV")
print(f"Depletion-length estimate: {depletion:.2f} A")
print(f"Effective base width: {effective_base:.2f} A")
print(f"Junction gain before: {junction_gain_0:.2f}")
print(f"Junction strip before: {strip_0:.2f} A")
for name, hole_ratio, electron_ratio, strip, step in cases:
    print(f"{name}: hole ratio {hole_ratio:.3f}, "
          f"electron ratio {electron_ratio:.4f}")
    print(f"{name}: strip {strip:.2f} A, step {step:.5f} eV")
    print(f"{name}: gain loss {hole_ratio/electron_ratio:.3f}")
for T, value in temperature_factors:
    print(f"Injection factor at {T:.0f} K: {value:.3f}")
print("all assertions hold")
```

Output:

```
Temperature: 300 K
Thermal energy theta: 0.025852 eV
Unnarrowed gap: 1.000 eV
Emitter narrowing: 0.100 eV
Junction voltage energy: 0.600 eV
Emitter donors: 1.000e-04 A^-3
Base acceptors: 1.000e-06 A^-3
Emitter width: 2000 A
Base width: 1000 A
D_n/D_p: 5.0
Dielectric constant: 10.0
Band constant N_c=N_v: 2.50941e-05 A^-3
Emitter eta: 2.7212
Emitter E_F-E_c: 0.07035 eV
Equilibrium holes, no narrowing: 2.62123e-23 A^-3
Equilibrium holes, narrowed: 1.25439e-21 A^-3
Equilibrium base electrons: 9.85753e-21 A^-3
Injected edge holes before: 3.14819e-13 A^-3
Injected edge holes after: 1.50656e-11 A^-3
Narrowing/theta: 3.86817
Injection factor from densities: 47.8549
Injection factor from exponential: 47.8549
Remaining gain fraction: 0.02090
Narrowing for tenfold loss: 0.05953 eV
Pauli shift: -0.03461 eV
Apparent narrowing: 0.06539 eV
Injection-limited gain before: 3760.65
Injection-limited gain after: 78.58
Gain limit from other base current: 1000
Total gain before: 789.94
Total gain after: 72.86
Total gain loss factor: 10.842
Base narrowing example: 0.040 eV
Loss with both gaps narrowed: 10.1849
Linearly graded injection factor: 3.9507
Test diffusion length: 1000 A
Recombining/plain flux: 2.0746
Junction electrostatic step: 0.38740 eV
Depletion-length estimate: 199.90 A
Effective base width: 822.79 A
Junction gain before: 4556.05
Junction strip before: 0.80 A
E_c only: hole ratio 47.700, electron ratio 0.9814
E_c only: strip 3.89 A, step 0.28740 eV
E_c only: gain loss 48.602
equal split: hole ratio 47.484, electron ratio 0.9933
equal split: strip 14.35 A, step 0.33740 eV
equal split: gain loss 47.807
E_v only: hole ratio 46.973, electron ratio 1.0000
E_v only: strip 38.25 A, step 0.38740 eV
E_v only: gain loss 46.973
Injection factor at 250 K: 103.732
Injection factor at 300 K: 47.855
Injection factor at 400 K: 18.195
all assertions hold
```
